**Spin-orbit zero-field splitting from orbital response**

For an orbital singlet of spin $S$, the second-order Hamiltonian is a constant plus $\sum_{ac}D_{ac}S_aS_c$; $D$ is a weighted sum of response tensors $\Lambda^{(S')}$ from excited terms of spin $S'=S,S\pm1$. An isotropic $D$ shifts all spin states equally. The program asserts the spin weights by numerical angular-momentum coupling, and compares the tensor for a $d^3$ ion with the direct second-order matrix and with full diagonalization at reduced spin-orbit coupling. It also asserts that the cubic ion has no splitting and that a noncubic model with isotropic response splits nearly as the fourth power of the coupling. For the chromium-like example, the output gives an axial $D$ of −3.66 GHz and a doublet separation of 7.3 GHz. Excited quartets and doublets contribute −1.67 and −1.99 GHz. Removing the mixing of $t_2$ and $e$ orbitals by the axial field reduces the magnitude of $D$ to 0.43 GHz, so most of the computed splitting depends on this mixing.

## Numerical verification

```python
"""Second-order spin-orbit zero-field splitting of an orbital singlet of spin S.
Result under test: H_eff = const + sum_ac D_ac S_a S_c, where
D = -L(S)/[S(S+1)] + L(S+1)/[(S+1)(2S+1)] + L(S-1)/[S(2S+1)].
L(S')_ac = 1/(2S'+1) sum <0|V_ab|n><n|V_cb|0>/(E_n-E_0), summed over b,
all spin components and excited terms n of spin S'; V_ab = sum_i h_a(i)s_b(i).
An isotropic D gives no splitting. Example: d3 ion in a trigonal oxide site.
Energies are in eV unless a label says otherwise; h_a = zeta*l_a.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_legendre
from pyscf import gto

EV_GHZ = const.e / const.h * 1e-9
HARTREE_EV = const.physical_constants['Hartree energy in eV'][0]
eps = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[a, b, c], eps[a, c, b] = 1, -1


def spin_matrices(S):
    m = np.arange(S, -S - 1, -1)
    plus = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)])


# Spin weights: obtain projectors by diagonalizing the total angular momentum.
rng = np.random.default_rng(4)
for S in (1, 1.5, 2, 2.5):
    s = spin_matrices(S)
    d = len(s[0])
    J = [np.kron(-1j * eps[k], np.eye(d)) + np.kron(np.eye(3), s[k])
         for k in range(3)]
    val, vec = np.linalg.eigh(sum(j @ j for j in J))
    for Sp, weight in ((S + 1, -1 / ((S + 1) * (2 * S + 1))),
                       (S, 1 / (S * (S + 1))),
                       (S - 1, -1 / (S * (2 * S + 1)))):
        u = vec[:, abs(val - Sp * (Sp + 1)) < 1e-7]
        assert u.shape[1] == round(2 * Sp + 1)
        P = (u @ u.conj().T).reshape(3, d, 3, d)
        assert np.allclose(P[0, :, 1] + P[1, :, 0],
                           weight * (s[0] @ s[1] + s[1] @ s[0]), atol=1e-10)
        assert np.allclose(P[0, :, 0] - P[2, :, 2],
                           weight * (s[0] @ s[0] - s[2] @ s[2]), atol=1e-10)
    T = rng.normal(size=(3, 3))
    T = T + T.T
    T -= np.eye(3) * np.trace(T) / 3
    HT = np.einsum('ac,aij,cjk->ik', T, s, s)
    factor = S * (S + 1) * (2*S + 1) * (2*S - 1) * (2*S + 3) / 30
    assert np.isclose(np.trace(HT @ HT).real, factor * np.sum(T * T))

# Noncubic toy model: unequal gaps, isotropic or anisotropic response.
gaps = np.array([1.0, 1.5, 2.0])
s1 = spin_matrices(1)


def toy_split(coupling, moments):
    H = np.kron(np.diag(np.r_[0, gaps]), np.eye(3)).astype(complex)
    for k in range(3):
        L = np.zeros((4, 4), complex)
        L[0, k + 1], L[k + 1, 0] = -1j * moments[k], 1j * moments[k]
        H += coupling * np.kron(L, s1[k])
    e = np.linalg.eigvalsh(H)
    return e[2] - e[0]


iso = [toy_split(x, np.sqrt(gaps)) for x in (0.04, 0.02)]
aniso = [toy_split(x, np.ones(3)) for x in (0.04, 0.02)]
assert 15 < iso[0] / iso[1] < 17
assert 3.9 < aniso[0] / aniso[1] < 4.1

# Real d functions as traceless matrices, ordered yz, xz, xy, z2, x2-y2.
M = np.zeros((5, 3, 3))
for k, (i, j) in enumerate(((1, 2), (0, 2), (0, 1))):
    M[k, i, j] = M[k, j, i] = 1 / np.sqrt(2)
M[3] = np.diag([-1, -1, 2]) / np.sqrt(6)
M[4] = np.diag([1, -1, 0]) / np.sqrt(2)
l = np.array([[[-1j * np.trace(M[i] @ (eps[k] @ M[j] - M[j] @ eps[k]))
                for j in range(5)] for i in range(5)] for k in range(3)])
assert np.allclose(l[0] @ l[1] - l[1] @ l[0], 1j * l[2])
assert np.allclose(sum(x @ x for x in l), 6 * np.eye(5))

# Angular Coulomb integrals by quadrature on the sphere.
ct, wt = np.polynomial.legendre.leggauss(8)
phi = np.arange(16) * 2 * np.pi / 16
st = np.sqrt(1 - ct**2)
pts = np.array([[q * np.cos(f), q * np.sin(f), z]
                for z, q in zip(ct, st) for f in phi])
wts = np.repeat(wt, 16) * 2 * np.pi / 16
Y = np.sqrt(15 / (8 * np.pi)) * np.einsum('gi,mij,gj->mg', pts, M, pts)
rho = (Y[:, None] * Y[None] * wts).reshape(25, -1)
cosines = np.clip(pts @ pts.T, -1, 1)
angular = {k: (rho @ eval_legendre(k, cosines) @ rho.T).reshape(5, 5, 5, 5)
           for k in (0, 2, 4)}

# Three-electron determinants and annihilation matrices.
dets = {n: list(combinations(range(10), n)) for n in (1, 2, 3)}


def annihilators(n):
    where = {x: i for i, x in enumerate(dets[n - 1])}
    out = np.zeros((10, len(dets[n - 1]), len(dets[n])))
    for col, det in enumerate(dets[n]):
        for pos, p in enumerate(det):
            out[p, where[det[:pos] + det[pos + 1:]], col] = (-1)**pos
    return out


A3, A2 = annihilators(3), annihilators(2)
pairs = np.einsum('rxy,syd->rsxd', A2, A3, optimize=True)


def one_body(h):
    t = np.tensordot(h, A3, (1, 0))
    return A3.reshape(450, 120).T @ t.reshape(450, 120)


def two_body(g):
    full = np.einsum('ijkl,ab,cd->iajbkcld', g, np.eye(2), np.eye(2))
    W = full.reshape(10, 10, 10, 10).transpose(2, 0, 3, 1).reshape(100, 100)
    t = W @ pairs.reshape(100, 1200)
    return 0.5 * pairs.reshape(1000, 120).T @ t.reshape(1000, 120)


# Round example parameters.
cubic, racahB, racahC, zeta, delta = 2.2, 0.08, 0.40, 0.025, 0.03
temperature = 300.0
F4 = 12.6 * racahC
F2 = 49 * racahB + 7 * racahC
coulomb = two_body(F2 * angular[2] + F4 * angular[4])
sh = spin_matrices(0.5)
spin = np.array([one_body(np.kron(np.eye(5), x)) for x in sh])
orb = np.array([one_body(np.kron(x, np.eye(2))) for x in l])
S2 = sum(x @ x for x in spin).real
Pq = (S2 - 0.75 * np.eye(120)) / 3
Pd = np.eye(120) - Pq
assert np.allclose(Pq @ Pq, Pq) and round(np.trace(Pq)) == 40
free = np.linalg.eigvalsh(coulomb + 1000 * Pd)[:40]
assert np.isclose(free[28] - free[0], 15 * racahB, atol=1e-8)

V = np.array([[one_body(zeta * np.kron(l[a], sh[b])) for b in range(3)]
              for a in range(3)])
SO = V[0, 0] + V[1, 1] + V[2, 2]
for a in range(3):
    for b in range(3):
        assert np.allclose(Pq @ V[a, b] @ Pq,
                           zeta / 3 * Pq @ orb[a] @ spin[b] @ Pq, atol=1e-10)

n = np.ones(3) / np.sqrt(3)
ln = np.einsum('a,aij->ij', n, l)
axial_op = (ln @ ln).real - 2 * np.eye(5)
Pt, Pe = np.diag([1, 1, 1, 0, 0]), np.diag([0, 0, 0, 1, 1])
unmixed_op = Pt @ axial_op @ Pt + Pe @ axial_op @ Pe
h_cubic = cubic * (0.6 * Pe - 0.4 * Pt)


def axial_part(D):
    return n @ D @ n - (np.trace(D) - n @ D @ n) / 2


def zero_order(h):
    return one_body(np.kron(h, np.eye(2))).real + coulomb


def second_order(h):
    E, U = np.linalg.eigh(zero_order(h))
    assert E[3] - E[0] < 1e-9 and E[4] - E[0] > 0.1
    U0, Ux = U[:, :4], U[:, 4:]
    assert np.allclose(Pq @ U0, U0, atol=1e-8)
    G = (Ux / (E[4:] - E[:4].mean())) @ Ux.T
    X = V @ U0
    assert np.max(abs(U0.T @ X)) < 1e-10
    lam = []
    for Q, mult in ((Pq, 4), (Pd, 2)):
        R = np.einsum('abim,ij,cbjm->ac', X.conj(), Q @ G, X,
                      optimize=True) / mult
        assert np.allclose(R.imag, 0, atol=1e-11)
        assert np.allclose(R, R.T, atol=1e-11)
        lam.append(R.real)
    Dq, Dd = -lam[0] / 3.75, lam[1] / 6
    D = Dq + Dd
    SX = SO @ U0
    direct = -SX.conj().T @ G @ SX
    s0 = np.array([U0.T @ x @ U0 for x in spin])
    rest = direct - np.einsum('ac,aij,cjk->ik', D, s0, s0)
    rest -= np.eye(4) * np.trace(rest) / 4
    assert np.max(abs(rest)) < 1e-11
    return D, Dq, Dd, U0


Sn = np.einsum('a,aij->ij', n, spin)


def exact_D(h, scale=1.0):
    E, U = np.linalg.eigh(zero_order(h) + scale * SO)
    low = U[:, :2]
    mean_square = np.trace(low.conj().T @ Sn @ Sn @ low).real / 2
    return (-1 if mean_square > 1.25 else 1) * (E[2] - E[0]) / 2


h_site = h_cubic + delta * axial_op
D, Dq, Dd, U0 = second_order(h_site)
D0, D0q, D0d, U0_cubic = second_order(h_cubic)
for tensor in (D0, D0q, D0d):
    assert np.allclose(tensor, np.eye(3) * np.trace(tensor) / 3, atol=1e-11)
full_cubic = np.linalg.eigvalsh(zero_order(h_cubic) + SO)
assert full_cubic[3] - full_cubic[0] < 1e-10
D2 = axial_part(D)
norm = abs(axial_part(Dq)) + abs(axial_part(Dd))
errors = [abs(exact_D(h_site, x) / x**2 - D2) / norm for x in (1/20, 1/40)]
assert errors[1] < 0.05 and errors[1] < 0.6 * errors[0]
D_full = exact_D(h_site)
D_unmixed = axial_part(second_order(h_cubic + delta * unmixed_op)[0])
K = np.eye(3) + 0.01 * np.outer(n, n)
D_covalent = axial_part(K @ D @ K) - D2

H0 = zero_order(h_site)
quartets = np.linalg.eigvalsh(H0 + 1000 * Pd)[:40]
doublets = np.linalg.eigvalsh(H0 + 1000 * Pq)[:80]
t2_levels = np.linalg.eigvalsh(h_site)[:3]

# Spherically averaged restricted Hartree-Fock 3d orbital of the free ion.
mol = gto.M(atom='Cr 0 0 0', basis='def2-tzvp', charge=3, spin=3, verbose=0)
groups = {}
for i, lab in enumerate(mol.ao_labels(fmt=None)):
    groups.setdefault(lab[2][-1] + lab[3], []).append(i)
nao = mol.nao_nr()
hcore = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
overlap = mol.intor('int1e_ovlp')
eri = mol.intor('int2e').reshape(nao, nao, nao, nao)
eriJ = eri.reshape(nao**2, nao**2)
eriK = eri.transpose(0, 2, 1, 3).reshape(nao**2, nao**2)
occupation = {'s': (3, 2.0), 'p': (2, 2.0), 'd': (1, 0.6)}
dm = np.zeros((nao, nao))
for cycle in range(250):
    fock = hcore + (eriJ @ dm.ravel() - 0.5 * eriK @ dm.ravel()).reshape(nao, nao)
    new = np.zeros_like(dm)
    for key, idx in groups.items():
        if key[0] in occupation:
            count, occ = occupation[key[0]]
            ix = np.ix_(idx, idx)
            _, coef = eigh(fock[ix], overlap[ix])
            new[ix] += occ * coef[:, :count] @ coef[:, :count].T
            if key[0] == 'd':
                c3d = coef[:, 0]
    change = np.max(abs(new - dm))
    dm = 0.5 * (dm + new)
    if change < 1e-7:
        break
assert change < 1e-7

# Direct dipolar coupling, using derivatives of the two-electron integrals.
d_basis = [x for x in mol._basis['Cr'] if x[0] == 2]
mol_d = gto.M(atom='Cr 0 0 0', basis={'Cr': d_basis}, charge=3, spin=3,
              verbose=0)
C = np.kron(c3d[:, None], np.eye(5))[:, [1, 3, 0, 2, 4]]
assert np.allclose(C.T @ mol_d.intor('int1e_ovlp') @ C, np.eye(5), atol=1e-8)


def to_d(x):
    return np.einsum('ijkl,ia,jb,kc,ld->abcd', x, C, C, C, C, optimize=True)


nd = mol_d.nao_nr()
eri_d = to_d(mol_d.intor('int2e').reshape(nd, nd, nd, nd))
columns = np.array([angular[k].ravel() for k in (0, 2, 4)]).T
slater = np.linalg.lstsq(columns, eri_d.ravel(), rcond=None)[0]
assert np.max(abs(columns @ slater - eri_d.ravel())) < 1e-7
B_free = (slater[1] / 49 - 5 * slater[2] / 441) * HARTREE_EV
shape = (3, 3, nd, nd, nd, nd)
ii = mol_d.intor('int2e_ipip1', comp=9).reshape(shape)
ij = mol_d.intor('int2e_ipvip1', comp=9).reshape(shape)
second = (ii + ii.transpose(0, 1, 3, 2, 4, 5)
          + ij + ij.transpose(1, 0, 2, 3, 4, 5))
dipole = [[two_body(to_d(second[a, b])) for b in range(3)] for a in range(3)]


def spin_spin(U):
    _, w = np.linalg.eigh(U.T @ spin[2] @ U)
    top = U @ w[:, -1]
    F = np.array([[np.vdot(top, dipole[a][b] @ top).real
                   for b in range(3)] for a in range(3)])
    assert abs(np.trace(F)) < 1e-6
    return -const.fine_structure**2 / 6 * F * HARTREE_EV


DSS0, DSS = spin_spin(U0_cubic), spin_spin(U0)
assert np.max(abs(DSS0)) < 1e-10
D_spin_spin = axial_part(DSS)
kT = const.k * temperature / const.e


def show(label, value, unit='', digits=5):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('Input cubic splitting', cubic, 'eV')
show('Input Racah B', racahB, 'eV')
show('Input Racah C', racahC, 'eV')
show('Input one-electron spin-orbit zeta', zeta, 'eV')
show('Term constant lambda = zeta/3', zeta / 3 * 1000, 'meV')
show('Input axial field delta', delta, 'eV')
show('t2 splitting, mixing included', np.ptp(t2_levels), 'eV')
show('t2 splitting, mixing excluded', np.ptp(np.linalg.eigvalsh(
    delta * unmixed_op[:3, :3])), 'eV')
show('Lowest doublet above ground', doublets[0] - quartets[0], 'eV')
show('First excited quartet, lowest part', quartets[4] - quartets[0], 'eV')
show('First excited quartet, highest part', quartets[15] - quartets[0], 'eV')
for name, tensor in (('quartet', Dq), ('doublet', Dd), ('total', D)):
    parallel = n @ tensor @ n
    perp = (np.trace(tensor) - parallel) / 2
    show(f'D tensor {name}, parallel', parallel * EV_GHZ, 'GHz', 7)
    show(f'D tensor {name}, perpendicular', perp * EV_GHZ, 'GHz', 7)
    show(f'Axial D, {name}', axial_part(tensor) * EV_GHZ, 'GHz')
show('Axial D, total', D2 * 1e6, 'micro-eV')
show('Second-order splitting 2|D|', 2 * abs(D2) * EV_GHZ, 'GHz')
show('Full diagonalization D', D_full * EV_GHZ, 'GHz')
show('Higher-order change of D', (D_full - D2) * EV_GHZ, 'GHz')
show('Scaled error at zeta/20', errors[0])
show('Scaled error at zeta/40', errors[1])
show('Cubic tensor, each diagonal entry', np.trace(D0) / 3 * EV_GHZ, 'GHz')
print(f'Cubic full splitting below 0.001 GHz: '
      f'{(full_cubic[3] - full_cubic[0]) * EV_GHZ < 0.001}')
for field in (-0.03, -0.015, 0.015, 0.06):
    value = axial_part(second_order(h_cubic + field * axial_op)[0])
    show(f'Axial D at delta = {field:g} eV', value * EV_GHZ, 'GHz')
show('Axial D without t2-e mixing', D_unmixed * EV_GHZ, 'GHz')
show('D change, 1% larger parallel coupling', D_covalent * EV_GHZ, 'GHz')
show('Direct spin-spin D estimate', D_spin_spin * EV_GHZ, 'GHz')
show('Free-ion Racah B from computed 3d orbital', B_free, 'eV')
show('Temperature', temperature, 'K')
show('Thermal energy', kT * EV_GHZ, 'GHz')
show('Ground doublet population difference',
     np.tanh(abs(D2) / kT), '(fraction)')
show('Boltzmann factor of lowest doublet term',
     np.exp(-(doublets[0] - quartets[0]) / kT))
show('Toy isotropic: splitting ratio on halving lambda', iso[0] / iso[1])
show('Toy anisotropic: splitting ratio on halving lambda', aniso[0] / aniso[1])
print('success')
```

It prints:

```
Input cubic splitting: 2.2 eV
Input Racah B: 0.08 eV
Input Racah C: 0.4 eV
Input one-electron spin-orbit zeta: 0.025 eV
Term constant lambda = zeta/3: 8.3333 meV
Input axial field delta: 0.03 eV
t2 splitting, mixing included: 0.089171 eV
t2 splitting, mixing excluded: 0.09 eV
Lowest doublet above ground: 1.794 eV
First excited quartet, lowest part: 2.1712 eV
First excited quartet, highest part: 2.214 eV
D tensor quartet, parallel: -31.63794 GHz
D tensor quartet, perpendicular: -29.96751 GHz
Axial D, quartet: -1.6704 GHz
D tensor doublet, parallel: 35.72494 GHz
D tensor doublet, perpendicular: 37.71495 GHz
Axial D, doublet: -1.99 GHz
D tensor total, parallel: 4.087002 GHz
D tensor total, perpendicular: 7.74744 GHz
Axial D, total: -3.6604 GHz
Axial D, total: -15.138 micro-eV
Second-order splitting 2|D|: 7.3209 GHz
Full diagonalization D: -3.7265 GHz
Higher-order change of D: -0.06608 GHz
Scaled error at zeta/20: 0.00090047
Scaled error at zeta/40: 0.0004501
Cubic tensor, each diagonal entry: 6.5005 GHz
Cubic full splitting below 0.001 GHz: True
Axial D at delta = -0.03 eV: 3.6642 GHz
Axial D at delta = -0.015 eV: 1.8325 GHz
Axial D at delta = 0.015 eV: -1.8315 GHz
Axial D at delta = 0.06 eV: -7.3038 GHz
Axial D without t2-e mixing: -0.42766 GHz
D change, 1% larger parallel coupling: 0.082149 GHz
Direct spin-spin D estimate: -1.2101 GHz
Free-ion Racah B from computed 3d orbital: 0.13156 eV
Temperature: 300 K
Thermal energy: 6251 GHz
Ground doublet population difference: 0.00058558 (fraction)
Boltzmann factor of lowest doublet term: 7.2696e-31
Toy isotropic: splitting ratio on halving lambda: 15.889
Toy anisotropic: splitting ratio on halving lambda: 3.9848
success
```
